Wagner's integrated diffusivity of a line compound, derived in two ways

An integrated diffusivity describes the growth of a nearly stoichiometric compound, for which the interdiffusion coefficient alone is of little use. The interdiffusion coefficient D̃ is the flux divided by the composition gradient, and across a layer of Cu₃Sn in a solder joint that gradient is almost zero. In a defect model of Cu₃Sn treated below, narrowing the composition range from 1.1·10⁻² to 7.2·10⁻⁷ raises the mean D̃ from 5.8 to 8.7·10⁴ nm²/s, although the layer transmits nearly the same flux. The product of range and mean D̃ changes by less than 1%. This product carries the physics, and it can be found from tracer diffusivities and a reaction free energy.

**Setting and conventions**

A compound β has tin fraction N and grows between a copper-rich neighbour α on the left and a tin-rich neighbour γ on the right, with fixed tin fractions N_α < N < N_γ. G is the Gibbs free energy per atom of β, and Ω its atomic volume, taken as constant inside β. The equations hold in atomic units as written, with k_BT kept explicit.

The driving free energy ΔG_r belongs to the formation of one atom of β from its neighbours, mixed in the proportions that conserve tin:

ΔG_r = G − [(N_γ − N)G_α + (N − N_α)G_γ]/(N_γ − N_α).

It is negative when β is stable. Two abbreviations are used throughout:

M = (N − N_α)(N_γ − N)/(N_γ − N_α),
D_T = (1 − N)D_Sn + N D_Cu.

Here D_Cu and D_Sn are the tracer diffusivities, each weighted by the fraction of the other element, for a reason that the flux algebra will show. The result to be derived is

D_int ≡ ∫ D̃ dN → ⟨D_T⟩ N(1 − N)(−ΔG_r)/(M k_BT),

where the integral covers the composition range of β, the arrow means that this range shrinks to zero, and ⟨ ⟩ is an average over chemical potential.

**The flux law**

Both derivations need the response of the atoms to a gradient. At fixed temperature and pressure the Gibbs–Duhem relation is

(1 − N)dμ_Cu + N dμ_Sn = 0.

With m = μ_Sn − μ_Cu, put dμ_Sn = dμ_Cu + dm into it. Then dμ_Cu + N dm = 0, so

dμ_Cu = −N dm,  dμ_Sn = (1 − N)dm.

An atom of species i drifts with mobility D_i/k_BT, by the Einstein relation, under the force −∂μ_i/∂x. Its concentration is N_i/Ω. If the motion of one species does not drag the other, the fluxes relative to the crystal lattice are

J_Cu = −[(1 − N)D_Cu/(Ωk_BT)] ∂μ_Cu/∂x = +[N(1 − N)D_Cu/(Ωk_BT)] ∂m/∂x,
J_Sn = −[N D_Sn/(Ωk_BT)] ∂μ_Sn/∂x = −[N(1 − N)D_Sn/(Ωk_BT)] ∂m/∂x.

They do not cancel, so the lattice itself shifts. Vacancy sources and sinks are assumed ideal, which lets it do so freely. In the frame where no net number of atoms passes, the tin flux is

J̃ = J_Sn − N(J_Cu + J_Sn) = (1 − N)J_Sn − N J_Cu.

Inserting the two fluxes gives

J̃ = −[N(1 − N)/(Ωk_BT)] [(1 − N)D_Sn + N D_Cu] ∂m/∂x
 = −[N(1 − N)D_T/(Ωk_BT)] ∂m/∂x.

This is the origin of the crossed weights in D_T. In Cu₃Sn, tin moves relative to copper even if tin atoms hardly jump, because fast copper makes the lattice drift.

**First derivation: the limit of a narrow phase**

Let β have a small but finite range of composition, with a smooth free energy G(N). The tangent to this curve has its intercepts at the chemical potentials, μ_Cu = G − N G′ and μ_Sn = G + (1 − N)G′, so m = G′. Hence ∂m/∂x = G″ ∂N/∂x. The definition J̃ = −(D̃/Ω)∂N/∂x then gives

D̃ = D_T N(1 − N)G″/k_BT.

A narrow phase has a sharply curved free energy, and this makes D̃ large. But G″dN = dm, so the integral over composition becomes one over m:

D_int = (1/k_BT) ∫ D_T N(1 − N) dm, from m_I to m_II.

The curvature has gone. The limits m_I and m_II are the values of m at the α and γ sides, and their difference Δm does not vanish with the range. Over a range of width δ, N(1 − N) changes by at most δ, since its slope 1 − 2N lies between −1 and 1. The weights in D_T change by at most δ as well. As δ → 0 these factors can therefore be taken at the nominal composition, provided the averaged tracer diffusivities stay finite:

D_int → ⟨D_T⟩ N(1 − N)Δm/k_BT,  ⟨D_T⟩ = (1/Δm) ∫ D_T dm.

Local equilibrium at the interfaces fixes Δm. Each limiting tangent of β must pass through the point of the adjacent phase. The variation of G itself across the range is ∫ m dN, which vanishes with δ, so one value G serves both sides:

m_I = (G − G_α)/(N − N_α),  m_II = (G_γ − G)/(N_γ − N).

Multiply the difference by (N − N_α)(N_γ − N):

(N − N_α)(N_γ − N)Δm
 = (N − N_α)(G_γ − G) − (N_γ − N)(G − G_α)
 = (N − N_α)G_γ + (N_γ − N)G_α − (N_γ − N_α)G
 = −(N_γ − N_α)ΔG_r.

Division by (N_γ − N_α)M, which equals the prefactor on the left, gives Δm = −ΔG_r/M, and with it the stated result.

For pure elements as neighbours, N_α = 0 and N_γ = 1, so M = N(1 − N) and

D_int = ⟨D_T⟩(−ΔG_r)/k_BT,

with ΔG_r now the ordinary free energy of formation. At the other extreme, ΔG_r → 0, β is about to decompose into its neighbours and D_int vanishes however mobile the atoms are. D_int thus belongs to a compound together with its neighbours.

**Second derivation: the free energy spent by a growing layer**

Now take N as strictly fixed, so that neither G″ nor D̃ exists. The composition inside β cannot change, so the flux is uniform across the layer. Let j = −J̃ > 0 be the flux of tin towards copper.

At the left interface, r_L atoms per area and time turn from α into β and need r_L(N − N_α) tin atoms. At the right interface, r_R atoms turn from γ into β and release r_R(N_γ − N). With no diffusion in the neighbours, both amounts equal j. The thickness x therefore grows as

(1/Ω)dx/dt = r_L + r_R = j[1/(N − N_α) + 1/(N_γ − N)] = j/M.

Each new atom of β releases −ΔG_r, so free energy is lost per area at the rate

(j/M)(−ΔG_r).

If the interfaces react without friction, all of this is dissipated by diffusion. Atoms moving down their chemical potentials dissipate, per volume,

−J_Cu ∂μ_Cu/∂x − J_Sn ∂μ_Sn/∂x = [N J_Cu − (1 − N)J_Sn] ∂m/∂x = −J̃ ∂m/∂x = j ∂m/∂x.

The flux law gives ∂m/∂x = jΩk_BT/[N(1 − N)D_T]. Integrating over the layer and equating loss and dissipation,

(j/M)(−ΔG_r) = j² {Ωk_BT/[N(1 − N)]} ∫ dx/D_T.

Write ∫ dx/D_T = x/D_h, where D_h is the harmonic mean over position. Cancel one j and solve:

Ωjx = D_h N(1 − N)(−ΔG_r)/(M k_BT).

The left side is D_int: for a phase of finite range and uniform flux, Ωj dx = D̃ dN, whose integral is Ωjx = ∫ D̃ dN. The two averages also agree. At uniform flux dm is proportional to dx/D_T, so

⟨D_T⟩ = ∫ D_T dm / ∫ dm = x / ∫ dx/D_T = D_h.

Finally, dx/dt = Ωj/M = D_int/(Mx). With x = 0 at t = 0 this integrates to

x² = 2kt,  k = D_int/M.

The atomic volumes of the neighbours do not enter this law.

**What each derivation assumes**

Both rest on the same flux law, and so on ideal vacancy sinks and independent jumps. They differ in the rest. The first needs a smooth free energy and a limiting process, but no growth and no uniform flux; it also holds for a static composition range. Local equilibrium enters through the tangents. The second needs no composition range, but it does need a growing layer and inert neighbours. Local equilibrium enters as the absence of dissipation at the interfaces.

The second route therefore shows what slow interface reactions do. If they consume a part δm of the available difference, their dissipation jδm joins the balance, and Δm is replaced by Δm − δm. The measured product Ωjx is then smaller than the formula predicts. A finite range also changes the growth constant slightly. For a range of 0.01 centred on N, with uniform D̃ and D_int held fixed, a moving-boundary solution that does not assume uniform flux gives a growth constant 1.5% above D_int/M. For a range of 0.0001 the excess is 0.015%, so it falls in proportion to the width.

**The limit in a defect model**

Let three quarters of the sites belong to copper and one quarter to tin, and let misplaced atoms be the defects. Put u = m − m_mid, with m_mid midway between m_I and m_II. Tin on a copper site costs ε + m_mid and copper on a tin site ε − m_mid. For few defects, Boltzmann statistics gives

N(u) = 1/4 + (3/4)e^{−(ε−u)/k_BT} − (1/4)e^{−(ε+u)/k_BT}.

Between u = −Δm/2 and u = +Δm/2 the width is

δ = 2 sinh(Δm/2k_BT) e^{−ε/k_BT}.

It falls exponentially with ε, while Δm stays nearly constant. Integrating D̃ numerically over composition, with D_T held constant and the values of the example below, gives:

ε = 0.35 eV: width 1.1·10⁻², D_int = 0.06303 nm²/s
ε = 0.50 eV: width 1.7·10⁻⁴, D_int = 0.06262 nm²/s
ε = 0.70 eV: width 7.2·10⁻⁷, D_int = 0.06262 nm²/s

The relative gap to the limiting formula is 0.65% in the first case and 4·10⁻⁷ in the last.

A constant D_T is a convenience here. Suppose copper moves by vacancies on its own sites. Making one returns a copper atom to the surroundings at a cost that contains +μ_Cu, so the vacancy fraction varies as e^{−μ_Cu/k_BT}, that is, as e^{Nu/k_BT}. Its average over m, relative to its value at u = 0, is

(1/Δm) ∫ e^{Nu/k_BT} du = sinh z / z,  z = NΔm/(2k_BT).

In the example the vacancy fraction rises about 13-fold from the copper side to the other, across a layer of practically uniform composition. The point u = 0 is then not the middle of the layer: at uniform flux dx is proportional to D_T dm, which places it about a quarter of the thickness from the copper side. Averaging D_T over composition instead, at ε = 0.70 eV, gives 1.66 times the correct mean. The reason lies in N(u): dN/du is largest near the two ends, and three times larger at the tin-rich end, where copper is fastest. The value 1.66 assumes that vacancies are much rarer than misplaced atoms, since N(u) leaves them out. Copper vacancies also raise the tin fraction: a vacancy fraction of 10⁻⁶ at u = 0 widens the range from 7.2·10⁻⁷ to 1.3·10⁻⁶ and lowers the ratio to 1.56, and the ratio tends to about 1.44 when vacancies set the range.

This also marks where the claim of a finite product fails. If the defects that carry diffusion die out along with the composition range, the averaged tracer diffusivities vanish, and D_int with them.

**Cu₃Sn in a copper–tin microbump**

When the tin of a small joint is used up, Cu₃Sn grows between Cu and Cu₆Sn₅:

9 Cu + Cu₆Sn₅ → 5 Cu₃Sn.

Take 423 K, where k_BT = 0.03645 eV. Rough typical formation free energies are −0.08 eV/atom for Cu₃Sn and −0.07 eV/atom for Cu₆Sn₅. The tracer diffusivities, 0.12 nm²/s for copper and 0.004 nm²/s for tin, are also rough; they stand for averages over m and include grain-boundary paths. With N = 0.25, N_α = 0 and N_γ = 0.4545,

M = 0.25 × 0.2045/0.4545 = 0.1125,
ΔG_r = −0.08 + (0.25/0.4545) × 0.07 = −0.0415 eV,
Δm = 0.0415/0.1125 = 0.369 eV,
D_T = 0.75 × 0.004 + 0.25 × 0.12 = 0.033 nm²/s,
D_int = 0.033 × 0.1875 × 0.369/0.03645 = 0.063 nm²/s, or 6.3·10⁻¹⁶ cm²/s,
k = 0.0626/0.1125 = 0.56 nm²/s.

Copper supplies 0.030 of the 0.033 nm²/s in D_T.

Let 1000 nm of Cu₆Sn₅ remain, with copper on one side only. The copper is taken to dissolve no tin, so all the tin ends in Cu₃Sn. With assumed atomic volumes of 0.0178 nm³ for Cu₆Sn₅ and 0.0144 nm³ for Cu₃Sn, the final thickness is

x = 1000 × (0.4545/0.0178)/(0.25/0.0144) = 1471 nm,

and the time is x²/(2k) = 1471²/(2 × 0.5566) s, about 540 h. With copper on both sides, two layers of half this thickness would form in a quarter of the time. Both estimates assume no Cu₃Sn at the start. An initial thickness x₀ multiplies the time by [(x₀ + x)² − x₀²]/x² = 1 + 2x₀/x.

Unequal tracer diffusivities also send vacancies towards the copper. The net atom flux J_Cu + J_Sn is j(D_Cu − D_Sn)/D_T, and Ω∫ j dt = Mx from the growth law. If every vacancy condensed into pores instead of vanishing at sinks, and the growth law still held, their total thickness would be

h = xM(D_Cu − D_Sn)/D_T = 1471 × 0.1125 × 0.116/0.033 ≈ 580 nm.

For tracer diffusivities that are uniform across the layer, this is an upper bound within the model. It amounts to 40% of the layer thickness.

**How far a real joint may depart from these numbers**

Layers of about a micrometre and ageing near 423 K are in the range of real microbump tests, but the inputs are rough and the 540 h is an estimate of scale. Real ordered compounds break the assumption of independent jumps. A cross coefficient ℓ, added to both fluxes in the same units as N_iD_i, changes D_T to D_T − 2ℓ. Positive entropy production requires ℓ² ≤ N(1 − N)D_CuD_Sn. With the diagonal coefficients held at their tracer values, D_T is then multiplied by a factor between 0.425 and 1.57, and the time lies between about 340 and 1300 h. This is not a strict bound, because the diagonal coefficients need not keep their tracer values. For dilute vacancies on the copper sites the copper coefficient is the tracer value divided by the correlation factor f < 1; an assumed f = 0.78 gives 430 h without a cross term and shifts the range to about 280 to 890 h. Pores, which real Cu₃Sn layers can contain, would also obstruct the flux; that effect is not sized here, nor is interface friction.

The free energies matter too. An error of 0.01 eV/atom in Cu₃Sn alone shifts D_int by 24%, because it is compared with a ΔG_r of only −0.0415 eV. Pressure and electric current change the driving force less. A pressure of 300 MPa does work equal to about 3% of the reaction energy. Such a pressure also slows the atomic jumps, through their activation volume; for an activation volume V between 0.3 and 1 atomic volume, the factor e^{pV/k_BT} lengthens the time by a factor between 1.25 and 2.1, which is not included in the 540 h. A current density of 10⁴ A/cm², with a rough resistivity of 9·10⁻⁶ Ω cm and effective charge of 10 e, does work on one atom across the final layer equal to about 0.04% of Δm. Acting on copper, this force changes the flux by D_Cu/D_T = 3.6 times as much, about 0.13%.

Of the effects sized here, the temperature of use is the largest. At 373 K, with the free energies held fixed and a rough activation energy of 0.8 eV for both tracers, the conversion takes about 17 times as long. The full set of values is in the numerical output.

Computed values

```
Temperature: 423 K
Thermal energy kT: 0.03645 eV
Sn fraction of Cu3Sn: 0.25
Sn fraction of Cu6Sn5: 0.4545
Formation free energy Cu3Sn (rough): -0.08 eV/atom
Formation free energy Cu6Sn5 (rough): -0.07 eV/atom
Cu tracer diffusivity (rough): 0.12 nm2/s
Sn tracer diffusivity (rough): 0.004 nm2/s
Atomic volume Cu (rough): 0.0118 nm3
Atomic volume Cu3Sn (rough): 0.0144 nm3
Atomic volume Cu6Sn5 (rough): 0.0178 nm3
Reaction free energy per atom of Cu3Sn: -0.0415 eV
Composition factor M: 0.1125
Slope m at Cu side: -0.32 eV
Slope m at Cu6Sn5 side: 0.04889 eV
Change dm across layer: 0.3689 eV
Tracer combination D_T: 0.033 nm2/s
Integrated diffusivity D_int: 0.06262 nm2/s
D_int converted: 6.262e-16 cm2/s
Growth constant k: 0.5566 nm2/s
Antisite model: eps (eV), width, mean D (nm2/s), D_int (nm2/s)
  0.35  1.089e-02  5.786e+00  0.063025
  0.50  1.740e-04  3.600e+02  0.062624
  0.70  7.202e-07  8.694e+04  0.062618
Relative gap to limit, eps 0.35 eV: 6.51e-03
Relative gap to limit, eps 0.70 eV: 4.27e-07
Initial Cu6Sn5 thickness: 1000 nm
Final Cu3Sn thickness: 1471 nm
Conversion time: 539.9 h
Growth constant change, width 0.01: 1.51 %
Growth constant change, width 0.0001: 0.0148 %
Cu vacancy ratio, Sn-rich to Cu-rich side: 12.55
D_int with varying Cu diffusivity: 0.06262 nm2/s
Composition-mean D_T over correct mean: 1.657
Lowest D_T factor from cross terms: 0.425
Highest D_T factor from cross terms: 1.57
Upper bound on void thickness: 581.7 nm
Void bound over layer thickness: 0.395
Pressure assumed: 300 MPa
Pressure work over reaction energy: 0.032
Current density assumed: 1e+04 A/cm2
Resistivity assumed (rough): 9e-06 ohm cm
Effective charge assumed (rough): 10 e
Electromigration energy over dm: 0.00036
Assumed error in Cu3Sn free energy: 0.01 eV/atom
Resulting change of D_int: 24.1 %
Lower temperature of use: 373 K
Activation energy assumed (rough): 0.8 eV
Conversion time there over time at 423 K: 16.7
```
